# Barrier Lowering at a Metal Surface and at a Coulombic Trap: a numerical check

```python
"""
Result under test: a force F on an electron in an insulator of relative
permittivity eps lowers the barrier at a metal surface by sqrt(C*F/eps)
and at a trap of charge +1 by 2*sqrt(C*F/eps), a ratio of two.
C = e^2/(4 pi eps0) in eV angstrom; F in eV/angstrom; lengths in angstrom.
The image energy is obtained from the charge induced on the metal,
the barriers by numerical search, and the carrier densities from
Fermi statistics with charge neutrality.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import ellipkm1

C = const.e / (4 * np.pi * const.epsilon_0) * 1e10
BOHR = const.physical_constants["Bohr radius"][0] * 1e10
HARTREE = const.physical_constants["Hartree energy in eV"][0]
KB = const.k / const.e


def close(a, b, rel):
    return abs(a - b) <= rel * abs(b)


def induced_density(rho, x):
    """Surface charge per area induced by a unit charge at distance x."""
    return x / (2 * np.pi * (rho**2 + x**2) ** 1.5)


def surface_potential(rho):
    """Potential on the plane made by the induced charge, for x = 1.

    The charge is summed ring by ring; each ring gives an elliptic integral.
    """
    def ring(a):
        p = ((rho - a) / (rho + a)) ** 2
        return induced_density(a, 1.0) * 4 * a * ellipkm1(p) / (rho + a)
    edges = sorted({0.0, 1.0, rho, 2 * rho + 1.0}) + [np.inf]
    return sum(quad(ring, lo, hi, epsabs=1e-10, epsrel=1e-9, limit=200)[0]
               for lo, hi in zip(edges[:-1], edges[1:]))


def image_force(x):
    """Coulomb attraction to the induced charge, without the factor C/eps."""
    def integrand(s):
        rho = s * x
        return (2 * np.pi * rho * induced_density(rho, x)
                * x / (rho**2 + x**2) ** 1.5 * x)
    return quad(integrand, 0, np.inf, epsabs=0, epsrel=1e-10)[0]


def image_work(x):
    """Work to take the electron from x to infinity, without C/eps."""
    return quad(lambda u: image_force(x / u) * x / u**2, 0, 1,
                epsabs=0, epsrel=1e-9)[0]


# The induced charge must cancel the electron's potential on the metal.
for rho in (0.3, 1.0, 3.0):
    assert close(surface_potential(rho), 1 / np.sqrt(rho**2 + 1), 1e-6)

# Force and work against the image formulas.
for x in (1.0, 5.0, 20.0):
    assert close(image_force(x), 1 / (4 * x**2), 1e-7)
    assert close(image_work(x), 1 / (4 * x), 1e-7)

# Energy bookkeeping at unit distance: attraction and assembly cost.
attraction = quad(lambda r: 2 * np.pi * r * induced_density(r, 1.0)
                  / np.sqrt(r**2 + 1), 0, np.inf)[0]
assembly = 0.5 * quad(lambda r: 2 * np.pi * r * induced_density(r, 1.0)
                      * surface_potential(r), 0, np.inf, epsrel=1e-6)[0]
assert close(attraction, 0.5, 1e-6)
assert close(assembly, 0.25, 1e-5)
assert close(attraction - assembly, image_work(1.0), 1e-4)

# Strength of the image attraction, taken from the computed work.
IMAGE_STRENGTH = image_work(1.0)
ANGLES = np.linspace(0, np.pi, 181)


def surface_barrier(force, eps):
    """Position of the top and lowering at the metal surface."""
    def minus_energy(x):
        return C * IMAGE_STRENGTH / (eps * x) + force * x
    best = minimize_scalar(minus_energy, bounds=(0.5, 500),
                           method="bounded", options={"xatol": 1e-9})
    return best.x, best.fun


def trap_barrier(force, eps):
    """Lowest pass out of the trap in three dimensions.

    Every escape path crosses every sphere, so the pass is the largest,
    over radii, of the smallest energy on the sphere.
    """
    def minus_lowest(r):
        energy = -C / (eps * r) - force * r * np.cos(ANGLES)
        return -energy.min()
    best = minimize_scalar(minus_lowest, bounds=(0.5, 500),
                           method="bounded", options={"xatol": 1e-9})
    return best.x, best.fun


for eps_test in (4.0, 9.0):
    for f_test in (0.0025, 0.01, 0.04):
        xs, ds = surface_barrier(f_test, eps_test)
        rt, dt = trap_barrier(f_test, eps_test)
        assert close(ds, np.sqrt(C * f_test / eps_test), 1e-7)
        assert close(dt, 2 * np.sqrt(C * f_test / eps_test), 1e-7)
        assert close(xs, 0.5 * np.sqrt(C / (eps_test * f_test)), 1e-5)
        assert close(rt, np.sqrt(C / (eps_test * f_test)), 1e-5)
        assert close(dt / ds, 2.0, 1e-7)

# Worked example: round model parameters.
eps, force, temperature, depth = 4.0, 0.01, 300.0, 1.0
n_states, n_traps, n_acceptors = 1e-5, 1e-6, 1e-7
kT = KB * temperature
x_top, low_s = surface_barrier(force, eps)
r_top, low_pf = trap_barrier(force, eps)
share_image = C * IMAGE_STRENGTH / (eps * x_top)
share_trap = C / (eps * r_top)
assert close(share_image, low_s / 2, 1e-5)
assert close(share_trap, low_pf / 2, 1e-5)
beta_s, beta_pf = low_s / np.sqrt(force), low_pf / np.sqrt(force)
to_atomic = 1 / np.sqrt(HARTREE * BOHR)
assert close(beta_s * to_atomic, 1 / np.sqrt(eps), 1e-6)
assert close(beta_pf * to_atomic, 2 / np.sqrt(eps), 1e-6)

# Different permittivities for the two processes.
eps_other = 9.0
mixed_ratio = trap_barrier(force, eps_other)[1] / low_s
assert close(mixed_ratio, 2 * np.sqrt(eps / eps_other), 1e-6)


def fermi_level(f, acceptors):
    """Fermi level from the band edge, from charge neutrality."""
    level = depth - trap_barrier(f, eps)[1]

    def net_charge(mu):
        free = n_states * np.exp(mu / kT)
        empty = n_traps / (1 + np.exp((mu + level) / kT))
        return free + acceptors - empty
    return brentq(net_charge, -level - 1.0, 0.0, xtol=1e-14, rtol=1e-14)


def density_and_slope(acceptors):
    """Free density, and kT * d(ln density)/d(sqrt force)."""
    root, h = np.sqrt(force), 0.002
    slope = (fermi_level((root + h) ** 2, acceptors)
             - fermi_level((root - h) ** 2, acceptors)) / (2 * h)
    return n_states * np.exp(fermi_level(force, acceptors) / kT), slope


n_comp, slope_comp = density_and_slope(n_acceptors)
n_free, slope_free = density_and_slope(0.0)
K = n_states * np.exp(-(depth - low_pf) / kT)
assert close(n_comp, K * (n_traps - n_acceptors) / n_acceptors, 1e-3)
assert close(n_free, np.sqrt(K * n_traps), 1e-3)
assert close(slope_comp, beta_pf, 1e-3)
assert close(slope_free, beta_s, 1e-3)

print(f"Coulomb constant C                  {C:.4f} eV angstrom")
print(f"relative permittivity               {eps:.1f}")
print(f"force on the electron               {force:.4f} eV/angstrom")
print(f"temperature                         {temperature:.0f} K")
print(f"thermal energy kT                   {kT:.5f} eV")
print("Metal surface")
print(f"  distance of barrier top           {x_top:.3f} angstrom")
print(f"  attraction to induced charge      {-C*attraction/(eps*x_top):.5f} eV")
print(f"  cost of assembling that charge    {C*assembly/(eps*x_top):.5f} eV")
print(f"  image energy at the top           {-share_image:.5f} eV")
print(f"  applied-force energy at the top   {-force*x_top:.5f} eV")
print(f"  lowering                          {low_s:.5f} eV")
print("Coulombic trap")
print(f"  distance of barrier top           {r_top:.3f} angstrom")
print(f"  Coulomb energy at the top         {-share_trap:.5f} eV")
print(f"  applied-force energy at the top   {-force*r_top:.5f} eV")
print(f"  lowering                          {low_pf:.5f} eV")
print("Coefficients of sqrt(force)")
print(f"  Schottky                          {beta_s:.4f} (eV angstrom)^0.5")
print(f"  Poole-Frenkel                     {beta_pf:.4f} (eV angstrom)^0.5")
print(f"  Schottky, atomic units            {beta_s*to_atomic:.4f}")
print(f"  Poole-Frenkel, atomic units       {beta_pf*to_atomic:.4f}")
print(f"  ratio                             {beta_pf/beta_s:.6f}")
print(f"  ratio, trap permittivity {eps_other:.1f}      {mixed_ratio:.4f}")
print("Boltzmann enhancement exp(lowering/kT)")
print(f"  metal surface                     {np.exp(low_s/kT):.4g}")
print(f"  trap                              {np.exp(low_pf/kT):.4g}")
print("Force (eV/angstrom), Schottky and Poole-Frenkel lowering (eV)")
for f in (0.0025, 0.01, 0.04):
    print(f"  {f:.4f}  {surface_barrier(f, eps)[1]:.4f}"
          f"  {trap_barrier(f, eps)[1]:.4f}")
print("Free carriers from traps")
print(f"  trap depth without force          {depth:.2f} eV")
print(f"  trap depth with force             {depth-low_pf:.5f} eV")
print(f"  effective density of states       {n_states:.1e} angstrom^-3")
print(f"  trap density                      {n_traps:.1e} angstrom^-3")
print(f"  acceptor density, compensated     {n_acceptors:.1e} angstrom^-3")
print(f"  mass-action constant K            {K:.3e} angstrom^-3")
print(f"  carrier density, compensated      {n_comp:.3e} angstrom^-3")
print(f"  carrier density, no acceptors     {n_free:.3e} angstrom^-3")
print("kT times slope of ln(density) against sqrt(force)")
print(f"  compensated                       {slope_comp:.4f} (eV angstrom)^0.5")
print(f"  no acceptors                      {slope_free:.4f} (eV angstrom)^0.5")
print("OK")
```

Running it gives:

```
Coulomb constant C                  14.3996 eV angstrom
relative permittivity               4.0
force on the electron               0.0100 eV/angstrom
temperature                         300 K
thermal energy kT                   0.02585 eV
Metal surface
  distance of barrier top           9.487 angstrom
  attraction to induced charge      -0.18973 eV
  cost of assembling that charge    0.09487 eV
  image energy at the top           -0.09487 eV
  applied-force energy at the top   -0.09487 eV
  lowering                          0.18973 eV
Coulombic trap
  distance of barrier top           18.973 angstrom
  Coulomb energy at the top         -0.18973 eV
  applied-force energy at the top   -0.18973 eV
  lowering                          0.37947 eV
Coefficients of sqrt(force)
  Schottky                          1.8973 (eV angstrom)^0.5
  Poole-Frenkel                     3.7947 (eV angstrom)^0.5
  Schottky, atomic units            0.5000
  Poole-Frenkel, atomic units       1.0000
  ratio                             2.000000
  ratio, trap permittivity 9.0      1.3333
Boltzmann enhancement exp(lowering/kT)
  metal surface                     1540
  trap                              2.37e+06
Force (eV/angstrom), Schottky and Poole-Frenkel lowering (eV)
  0.0025  0.0949  0.1897
  0.0100  0.1897  0.3795
  0.0400  0.3795  0.7589
Free carriers from traps
  trap depth without force          1.00 eV
  trap depth with force             0.62053 eV
  effective density of states       1.0e-05 angstrom^-3
  trap density                      1.0e-06 angstrom^-3
  acceptor density, compensated     1.0e-07 angstrom^-3
  mass-action constant K            3.763e-16 angstrom^-3
  carrier density, compensated      3.387e-15 angstrom^-3
  carrier density, no acceptors     1.940e-11 angstrom^-3
kT times slope of ln(density) against sqrt(force)
  compensated                       3.7947 (eV angstrom)^0.5
  no acceptors                      1.8973 (eV angstrom)^0.5
OK
```
